**Flux-form radial Laplacian on a half-shifted cylindrical grid**

On the nodes $\rho_j=(j-\frac12)h$, with spacing $h$, the value beyond the axis drops out of the discrete radial Laplacian, and $\phi_j=\sqrt{\rho_j}\,u_j$ makes its matrix symmetric. The program builds the operator from face fluxes and asserts that it is independent of the ghost value, agrees with centred differences and, after scaling, matches the closed-form symmetric matrix. It asserts the truncation error on powers of $\rho$ by exact algebra, and shows that the discrete logarithm fails in the first row with a source of $2\pi$. For an oscillator of frequency $\omega$ and angular momentum $m$, it asserts that the lowest energies for $|m|=0$ to $3$ shift by $-\omega^2h^2/8$ within 1% at $h=0.05$ bohr. For the lowest $m=0$ state of a hard-wall disk, the output shows second-order convergence when the equation is discretised on the half-shifted grid and then scaled. When it is scaled first and differenced on the nodes $jh$ with $\phi_0=0$, the error is still 14% of the exact energy with 1600 nodes, and the change of its reciprocal from 400 to 1600 nodes follows the derived logarithmic law within the asserted 2%.

## Program and output

```python
"""Cylindrical radial Laplacian in flux form on a half-shifted grid.

Result under test: on nodes rho_j = (j - 1/2) h, j = 1..N, the operator
    (1/rho) d/drho (rho du/drho)
becomes
    [j (u_{j+1} - u_j) - (j-1) (u_j - u_{j-1})] / ((j - 1/2) h^2).
The value u_0 beyond the axis drops out, the regular solution is selected,
and phi_j = sqrt(rho_j) u_j makes the matrix symmetric, with diagonal -2/h^2
and off-diagonal j / (h^2 sqrt(j^2 - 1/4)).

Symbols: rho radius, h spacing, m integer angular momentum, omega oscillator
frequency, R disk radius. Hartree atomic units. The outer value u_{N+1} is 0.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.special import j1, jn_zeros

hartree_in_ev = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def flux_laplacian(values, h, ghost=0.0):
    """Apply the m = 0 operator by differencing fluxes through the faces."""
    extended = np.concatenate(([ghost], values, [0.0]))
    nodes = (np.arange(len(extended)) - 0.5) * h
    faces = 0.5 * (nodes[1:] + nodes[:-1])
    flux = faces * np.diff(extended) / h
    return np.diff(flux) / (h * nodes[1:-1])


def scaled_hamiltonian(n, h, m=0, omega=0.0):
    """Diagonal and off-diagonal of the symmetric matrix, closed form."""
    rho = (np.arange(1, n + 1) - 0.5) * h
    j = np.arange(1, n)
    diagonal = 1 / h**2 + m**2 / (2 * rho**2) + 0.5 * omega**2 * rho**2
    off = -j / (2 * h**2 * np.sqrt(j**2 - 0.25))
    return diagonal, off


def lowest_energy(diagonal, off):
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


# Which position of the first node removes the value beyond the axis?
s, hs, r = sp.symbols("s h r", positive=True)
inner_face = (s * hs + (s - 1) * hs) / 2
ghost_coefficient = sp.simplify(inner_face / (hs**2 * s * hs))
offsets = sp.solve(ghost_coefficient, s)
assert offsets == [sp.Rational(1, 2)]

# Ghost independence, and agreement with centred differences of u'' + u'/rho.
h, n_small = 0.1, 40
rho_small = (np.arange(1, n_small + 1) - 0.5) * h
trial = rng.normal(size=n_small)
ghost = 1000.0
applied = flux_laplacian(trial, h)
assert np.allclose(applied, flux_laplacian(trial, h, ghost), atol=1e-10)
ext = np.concatenate(([ghost], trial, [0.0]))
centred = ((ext[2:] - 2 * ext[1:-1] + ext[:-2]) / h**2
           + (ext[2:] - ext[:-2]) / (2 * h * rho_small))
assert np.allclose(applied, centred, atol=1e-8)

# Truncation error on powers of rho, by exact algebra.
for p in range(7):
    numerator = sp.expand((r + hs / 2) * ((r + hs)**p - r**p)
                          - (r - hs / 2) * (r**p - (r - hs)**p))
    residual = sp.expand(numerator / (hs**2 * r) - p**2 * r**(p - 2))
    predicted = sp.Rational(p * (p - 1)**2 * (p - 2), 12) * r**(p - 4)
    assert sp.simplify(residual.coeff(hs, 2) - predicted) == 0
    if p <= 2:
        assert residual == 0

# Truncation error at the node next to the axis, for a Gaussian.
omega = 0.5
n_main = 120
rho = (np.arange(1, n_main + 1) - 0.5) * h
gauss = np.exp(-omega * rho**2 / 2)
exact_laplacian = (omega**2 * rho**2 - 2 * omega) * gauss
axis_error = (flux_laplacian(gauss, h) - exact_laplacian)[0]
axis_error_formula = h**2 / 12 * 9 * omega**2
assert abs(axis_error / axis_error_formula - 1) < 0.02

# Matrix built column by column from the fluxes, then scaled.
raw = np.column_stack([flux_laplacian(e, h) for e in np.eye(n_small)])
root = np.sqrt(rho_small)
scaled = root[:, None] * raw / root[None, :]
diag_h, off_h = scaled_hamiltonian(n_small, h)
closed = -2 * (np.diag(diag_h) + np.diag(off_h, 1) + np.diag(off_h, -1))
assert not np.allclose(raw, raw.T)
assert np.allclose(scaled, scaled.T, atol=1e-10)
assert np.allclose(scaled, closed, atol=1e-10)
raw_eigenvalues = np.linalg.eigvals(raw)
assert np.max(np.abs(raw_eigenvalues.imag)) < 1e-8
assert np.allclose(np.sort(raw_eigenvalues.real),
                   np.linalg.eigvalsh(closed), atol=1e-8)

# Summation by parts: the quadratic form is a sum of squares over faces.
left = -h * np.sum(rho_small * trial * applied)
face_radius = np.arange(1, n_small + 1) * h
slopes = np.diff(np.append(trial, 0.0)) / h
right = h * np.sum(face_radius * slopes**2)
assert abs(left / right - 1) < 1e-11

# The discrete logarithm fails only in the first row, as a line source.
n_log = 200
harmonic = np.concatenate(([0.0], np.cumsum(1 / np.arange(1, n_log))))
log_rows = flux_laplacian(harmonic, h)
source = 2 * np.pi * (h / 2) * h * log_rows[0]
assert np.max(np.abs(log_rows[1:-1])) < 1e-9
assert abs(source - 2 * np.pi) < 1e-11
log_gap = harmonic[-1] - np.euler_gamma - np.log(n_log - 0.5)
assert abs(log_gap) < 1e-5

# Zero-energy recursion from one starting value grows as rho^m.
growth = {}
second_over_first = {}
for m in (1, 2, 3):
    u = [0.0, 1.0]
    for j in range(1, 200):
        step = ((j - 1) * (u[j] - u[j - 1]) + m**2 * u[j] / (j - 0.5)) / j
        u.append(u[j] + step)
    second_over_first[m] = u[2] / u[1]
    growth[m] = np.log(u[200] / u[100]) / np.log(199.5 / 99.5)
    assert abs(second_over_first[m] - (1 + 2 * m**2)) < 1e-12
    assert abs(growth[m] - m) < 1e-4

# Average of (u'''' + 2 u'''/r)/u for u = r^m exp(-r^2/2), symbolic m.
ms = sp.symbols("m")
log_slope = ms / r - r
ratios = [sp.Integer(1)]
for _ in range(4):
    ratios.append(sp.expand(sp.diff(ratios[-1], r) + ratios[-1] * log_slope))
local = sp.Poly(sp.expand((ratios[4] + 2 * ratios[3] / r) * r**4), r)
moments = {-2: 1 / (ms * (ms - 1)), -1: 1 / ms, 0: sp.Integer(1),
           1: ms + 1, 2: (ms + 1) * (ms + 2)}
coefs = {k: local.coeff_monomial(r**(2 * k + 4)) for k in moments}
average = sp.simplify(sum(coefs[k] * moments[k] for k in moments))
assert average == 3
for m in (0, 1):
    special = sum(coefs[k].subs(ms, m) * moments[k].subs(ms, m)
                  for k in moments if coefs[k].subs(ms, m) != 0)
    assert special == 3

# Oscillator energies against the exact values and the predicted shift.
energies = {}
for spacing in (0.2, 0.1, 0.05):
    n = int(round(12 / spacing))
    for m in range(4):
        energies[spacing, m] = lowest_energy(
            *scaled_hamiltonian(n, spacing, m, omega))
for m in range(4):
    shift = energies[0.05, m] - omega * (m + 1)
    assert abs(shift / (-omega**2 * 0.05**2 / 8) - 1) < 0.01
    coarse = energies[0.1, m] - omega * (m + 1)
    assert abs(np.log2(coarse / shift) - 2) < 0.02

# Wavefunction at the first node, normalised over the plane.
diag_o, off_o = scaled_hamiltonian(n_main, h, 0, omega)
_, vectors = eigh_tridiagonal(diag_o, off_o, select="i", select_range=(0, 0))
orbital = np.abs(vectors[:, 0]) / np.sqrt(rho)
orbital /= np.sqrt(2 * np.pi * h * np.sum(rho * orbital**2))
exact_first = np.sqrt(omega / np.pi) * gauss[0]
assert abs(orbital[0] / exact_first - 1) < 5e-3

# Hard-wall disk, m = 0: discretise on the half-shifted grid, then scale;
# versus scale, then difference on the nodes j h with phi_0 = 0.
# The two schemes differ in grid and axis treatment as well as in order.
R = 5.0
zero = jn_zeros(0, 1)[0]
disk_exact = 0.5 * (zero / R)**2
sizes = (100, 400, 1600)
flux_error, early_error = [], []
for n in sizes:
    flux_error.append(lowest_energy(*scaled_hamiltonian(n, R / (n + 0.5)))
                      - disk_exact)
    step = R / (n + 1)
    radius = np.arange(1, n + 1) * step
    early_error.append(lowest_energy(1 / step**2 - 1 / (8 * radius**2),
                                     np.full(n - 1, -0.5 / step**2))
                       - disk_exact)
disk_order = (np.log(flux_error[0] / flux_error[1])
              / np.log((sizes[1] + 0.5) / (sizes[0] + 0.5)))
assert abs(disk_order - 2) < 0.02
increment = 1 / early_error[2] - 1 / early_error[1]
increment_law = R**2 * j1(zero)**2 * np.log((sizes[2] + 1) / (sizes[1] + 1))
assert abs(increment / increment_law - 1) < 0.02
assert early_error[2] / disk_exact > 0.05

print(f"First-node offset that removes the ghost: {offsets[0]} h")
print(f"Spacing h: {h:.2f} bohr")
print(f"First node: {rho[0]:.3f} bohr; second node: {rho[1]:.3f} bohr")
print(f"Unscaled L_11: {raw[0, 0]:.3f} bohr^-2")
print(f"Unscaled L_12: {raw[0, 1]:.3f} bohr^-2")
print(f"Unscaled L_21: {raw[1, 0]:.3f} bohr^-2")
print(f"Scaled S_11: {scaled[0, 0]:.3f} bohr^-2")
print(f"Scaled S_12 = S_21: {scaled[0, 1]:.3f} bohr^-2")
print(f"Scaled S_23 = S_32: {scaled[1, 2]:.3f} bohr^-2")
print(f"Line source of discrete logarithm: {source:.6f} (dimensionless)")
print(f"H_(j-1) - gamma - ln(j-1/2) at j={n_log}: {log_gap:.2e}")
for m in (1, 2, 3):
    print(f"m={m}: u_2/u_1 = {second_over_first[m]:.3f}, "
          f"growth exponent = {growth[m]:.6f}")
print(f"Gaussian truncation error, first node: {axis_error:.4e} bohr^-2")
print(f"Its leading formula at the axis: {axis_error_formula:.4e} bohr^-2")
print(f"Oscillator frequency omega: {omega:.2f} hartree")
print(f"Number of nodes at h=0.1: {n_main}")
print(f"Wall radius at h=0.1: {(n_main + 0.5) * h:.3f} bohr")
print(f"Average of (u''''+2u'''/r)/u at omega=1: {average} bohr^-4")
print(f"Predicted shift at h=0.1: {-omega**2 * h**2 / 8:.4e} hartree")
for m in range(4):
    e = energies[0.1, m]
    print(f"m={m}, h=0.1: E = {e:.7f} hartree, "
          f"shift = {e - omega * (m + 1):.4e} hartree")
for spacing in (0.2, 0.1, 0.05):
    e = energies[spacing, 0]
    print(f"m=0, h={spacing:.2f} bohr: E = {e:.7f} hartree, "
          f"shift = {e - omega:.4e} hartree")
print(f"m=0, h=0.1 energy converted: {energies[0.1, 0] * hartree_in_ev:.5f} eV")
print(f"Computed orbital at first node: {orbital[0]:.6f} bohr^-1")
print(f"Exact orbital at first node: {exact_first:.6f} bohr^-1")
print(f"Disk radius: {R:.1f} bohr")
print(f"First zero of J0: {zero:.6f}")
print(f"Exact disk energy: {disk_exact:.8f} hartree")
for n, good, early in zip(sizes, flux_error, early_error):
    print(f"Disk N={n}: error, discretise first = {good:.3e} hartree; "
          f"scale first = {early:.3e} hartree")
print(f"Scale-first relative error at N={sizes[2]}: "
      f"{100 * early_error[2] / disk_exact:.2f} percent")
print(f"Disk convergence order, discretise first: {disk_order:.4f}")
print(f"Scale first, change of 1/error, N=400 to 1600: "
      f"{increment:.4f} hartree^-1")
print(f"Logarithmic law for that change: {increment_law:.4f} hartree^-1")
print("finished without a failed check")
```

Running it gives:

```
First-node offset that removes the ghost: 1/2 h
Spacing h: 0.10 bohr
First node: 0.050 bohr; second node: 0.150 bohr
Unscaled L_11: -200.000 bohr^-2
Unscaled L_12: 200.000 bohr^-2
Unscaled L_21: 66.667 bohr^-2
Scaled S_11: -200.000 bohr^-2
Scaled S_12 = S_21: 115.470 bohr^-2
Scaled S_23 = S_32: 103.280 bohr^-2
Line source of discrete logarithm: 6.283185 (dimensionless)
H_(j-1) - gamma - ln(j-1/2) at j=200: 1.05e-06
m=1: u_2/u_1 = 3.000, growth exponent = 1.000000
m=2: u_2/u_1 = 9.000, growth exponent = 2.000000
m=3: u_2/u_1 = 19.000, growth exponent = 2.999986
Gaussian truncation error, first node: 1.8697e-03 bohr^-2
Its leading formula at the axis: 1.8750e-03 bohr^-2
Oscillator frequency omega: 0.50 hartree
Number of nodes at h=0.1: 120
Wall radius at h=0.1: 12.050 bohr
Average of (u''''+2u'''/r)/u at omega=1: 3 bohr^-4
Predicted shift at h=0.1: -3.1250e-04 hartree
m=0, h=0.1: E = 0.4996873 hartree, shift = -3.1270e-04 hartree
m=1, h=0.1: E = 0.9996877 hartree, shift = -3.1231e-04 hartree
m=2, h=0.1: E = 1.4996873 hartree, shift = -3.1270e-04 hartree
m=3, h=0.1: E = 1.9996873 hartree, shift = -3.1270e-04 hartree
m=0, h=0.20 bohr: E = 0.4987469 hartree, shift = -1.2531e-03 hartree
m=0, h=0.10 bohr: E = 0.4996873 hartree, shift = -3.1270e-04 hartree
m=0, h=0.05 bohr: E = 0.4999219 hartree, shift = -7.8137e-05 hartree
m=0, h=0.1 energy converted: 13.59718 eV
Computed orbital at first node: 0.398817 bohr^-1
Exact orbital at first node: 0.398693 bohr^-1
Disk radius: 5.0 bohr
First zero of J0: 2.404826
Exact disk energy: 0.11566372 hartree
Disk N=100: error, discretise first = -6.473e-06 hartree; scale first = 2.352e-02 hartree
Disk N=400: error, discretise first = -4.076e-07 hartree; scale first = 1.933e-02 hartree
Disk N=1600: error, discretise first = -2.554e-08 hartree; scale first = 1.639e-02 hartree
Scale-first relative error at N=1600: 14.17 percent
Disk convergence order, discretise first: 2.0000
Scale first, change of 1/error, N=400 to 1600: 9.2843 hartree^-1
Logarithmic law for that change: 9.3280 hartree^-1
finished without a failed check
```
